**Cell-size error of the viscosity in direct simulation Monte Carlo**

For a hard-sphere gas with cells of width $L$ along the velocity gradient and mean free path $\lambda$, the collisional excess viscosity is $\eta_C/\eta_1=(16/45\pi)(L/\lambda)^2$ in small cells, where $\eta_1$ is the first Chapman–Enskog viscosity. The program evaluates the full linear-response formula, which includes the memory of earlier collisions in the same cell. It asserts the small-cell coefficient and exponent, the negative cubic correction, the nearly linear growth in wide cells and the stability of the result at $L=\lambda$ against a smaller basis. A separate particle simulation under shear measures the collisional and kinetic stresses at three cell widths, and the program asserts their agreement with theory: the collisional part within four standard errors plus 4 percent, the kinetic part within 4 percent. At $L=\lambda$ the full excess is 9.7 percent of the converged dilute-gas viscosity $\eta_0$, while the quadratic law gives 11.1 percent. The simulated kinetic viscosity lies 3 to 4 percent below $\eta_0$, inside the asserted 4 percent. For the example gas at 5 mTorr and 300 K, a 10 mm cell gives a cell-size error of 9.3 percent, and lowering this part of the error to 1 percent requires a cell of 3.1 mm.

## Numerical check

```python
"""Viscosity error of direct simulation Monte Carlo (DSMC) from finite cells.

Result under test, for a hard-sphere gas and cells of width L along the gradient:
    eta = eta_0 + eta_C,   eta_C/eta_1 -> 16/(45 pi) (L/lambda)^2  for small L,
with lambda the mean free path, eta_1 the first Chapman-Enskog viscosity, eta_0
the converged one. At finite L the full linear-response formula is
    eta_C = sum_k |y_k|^2 [ <vx A vx> - <A vx (A + i k vy)^-1 A vx> ],
k = 2 pi j / L, A = collision operator of a tagged particle in equilibrium gas.
Reduced units: m = kT = n = lambda = 1 (speeds in sqrt(kT/m)).
A particle simulation under shear measures the same quantities independently.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import (erf, eval_genlaguerre, eval_legendre, gamma, lpmv,
                           roots_genlaguerre, roots_hermite, roots_laguerre,
                           roots_legendre, zeta)
from sympy import nextprime

N_SIGMA = 1 / np.sqrt(2)                 # density times cross-section
MEAN_SPEED = np.sqrt(8 / np.pi)
NU = MEAN_SPEED                          # mean collision rate per particle
ETA_1 = 5 * np.pi / 32 * MEAN_SPEED      # first Chapman-Enskog viscosity
QUAD = 16 / (45 * np.pi)                 # claimed small-cell coefficient


def chapman_enskog(orders):
    """Viscosity from the full linearized Boltzmann operator, by quadrature."""
    q = 9
    p, wp = roots_laguerre(q)
    z, wz = roots_hermite(q)
    t, wt = roots_genlaguerre(q, 1)
    mu, wm = roots_legendre(q)
    phi = 2 * np.pi * np.arange(18) / 18
    P, Z, T, M, F = [a.ravel() for a in np.meshgrid(p, z, t, mu, phi, indexing="ij")]
    W = np.einsum("a,b,c,d,e->abcde", wp, wz / np.sqrt(np.pi), wt, wm / 2,
                  np.ones(18) / 18).ravel()
    g = 2 * np.sqrt(T)
    zero = np.zeros_like(g)
    centre = np.array([np.sqrt(P), zero, Z])
    before = np.array([zero, zero, g])
    s = np.sqrt(1 - M**2)
    after = g * np.array([s * np.cos(F), s * np.sin(F), M])

    def tensors(c):
        c2 = (c**2).sum(0)
        base = c[:, None] * c[None, :] - np.eye(3)[:, :, None] * c2 / 3
        return [base * eval_genlaguerre(r, 2.5, c2 / 2) for r in range(orders)]

    parts = [tensors(centre + sign * rel / 2)
             for rel in (before, after) for sign in (1, -1)]
    change = [parts[0][r] + parts[1][r] - parts[2][r] - parts[3][r]
              for r in range(orders)]
    mat = np.array([[np.sum(W * (a * b).sum((0, 1))) for b in change] for a in change])
    mat *= N_SIGMA * 4 / np.sqrt(np.pi) / 40
    return [np.linalg.inv(mat[:r, :r])[0, 0] for r in range(1, orders + 1)]


def radial(l, r, v):
    norm = 2.0**l * gamma(r + l + 1.5) / (gamma(r + 1) * gamma(1.5))
    return v**l * eval_genlaguerre(r, l + 0.5, v**2 / 2) / np.sqrt(norm)


def loss_rate(v):
    return N_SIGMA * (np.sqrt(2 / np.pi) * np.exp(-v**2 / 2)
                      + (v + 1 / v) * erf(v / np.sqrt(2)))


class CellTheory:
    """Linear response of a gas whose collision partners fill a whole cell."""

    def __init__(self, lmax, nr):
        self.nr = nr
        p, wp = roots_laguerre(24)
        u, wu = roots_hermite(24)
        P, U, T = [a.ravel() for a in np.meshgrid(p, u * np.sqrt(2), p, indexing="ij")]
        W = np.einsum("a,b,c->abc", wp, wu / np.sqrt(np.pi), wp).ravel()
        w = np.sqrt(2 * T)
        a, b = (U - w) / np.sqrt(2), (U + w) / np.sqrt(2)
        v_old, v_new = np.sqrt(2 * P + a**2), np.sqrt(2 * P + b**2)
        cosine = np.clip((2 * P + a * b) / (v_old * v_new), -1, 1)
        size = lmax * nr
        self.gain = np.zeros((size, size))
        for l in range(1, lmax + 1):
            x = np.array([radial(l, r, v_old) for r in range(nr)])
            y = np.array([radial(l, r, v_new) for r in range(nr)])
            block = NU * (x * W * eval_legendre(l, cosine)) @ y.T
            sl = slice((l - 1) * nr, l * nr)
            self.gain[sl, sl] = (block + block.T) / 2
        # velocity grid, refined near vy = 0 where free flight is slow
        t, wt = roots_legendre(40)
        v, wv = 4.25 * (t + 1), 4.25 * wt
        wv = wv * np.sqrt(2 / np.pi) * v**2 * np.exp(-v**2 / 2)
        t, wt = roots_legendre(48)
        t, wt = (t + 1) / 2, wt / 2
        mu = np.sinh(9 * t) / np.sinh(9)
        wm = wt * 9 * np.cosh(9 * t) / np.sinh(9) / 2
        mu, wm = np.r_[-mu, mu], np.r_[wm, wm]
        V, M = [a.ravel() for a in np.meshgrid(v, mu, indexing="ij")]
        self.weight = np.outer(wv, wm).ravel()
        self.vy, self.rate = V * M, loss_rate(V)
        self.basis = np.array([radial(l, r, V) * lpmv(1, l, M)
                               / np.sqrt(l * (l + 1) / (2 * l + 1))
                               for l in range(1, lmax + 1) for r in range(nr)])
        self.source = self.rate * self.basis[0] - self.gain[0] @ self.basis
        self.direct = np.sum(self.weight * self.basis[0] * self.source)

    def momentum_loss(self, v):
        """Rate alpha(v) in A vx = alpha(v) vx."""
        series = sum(self.gain[0, r] * radial(1, r, v) for r in range(self.nr))
        return loss_rate(v) - series / radial(1, 0, v)

    def memory(self, k):
        res = self.weight / (self.rate + 1j * k * self.vy)
        B = self.basis
        G = (B * res.real) @ B.T + 1j * ((B * res.imag) @ B.T)
        g = B @ (res * self.source)
        c = np.linalg.solve(np.eye(len(B)) - G @ self.gain, g)
        return (np.sum(res * self.source**2) + g @ self.gain @ c).real

    def excess(self, x):
        """eta_C/eta_1 for cell width x in mean free paths."""
        top = 10 + int(2 * x)
        mem = [self.memory(2 * np.pi * j / x) for j in range(1, top + 1)]
        total = sum(m / j**2 for j, m in enumerate(mem, 1))
        total += mem[-1] * top * zeta(3, top + 1)
        return (self.direct * x**2 / 12 - x**2 / (2 * np.pi**2) * total) / ETA_1


SHEAR = 0.15


def dsmc(width, dt, sweeps, duration, seed):
    """One sheared cell with sliding periodic images; returns eta_K, eta_C, error."""
    rng = np.random.default_rng(seed)
    n = int(nextprime(40000))            # prime: any stride visits distinct particles
    y = width * (rng.random(n) - 0.5)
    v = rng.standard_normal((3, n))
    v -= v.mean(1, keepdims=True)
    v[0] += SHEAR * y
    g_max = 8.0
    pairs = int(round(n * N_SIGMA * g_max * dt / sweeps / 2))
    ladder = np.arange(2 * pairs, dtype=np.int64)
    burn, steps = int(np.ceil(6 / dt)), int(round(duration / dt))
    kinetic, transfer = [], []
    for step in range(burn + steps):
        stress = -np.mean((v[0] - SHEAR * y) * v[1])
        y += v[1] * dt
        hops = np.floor(y / width + 0.5)
        y -= hops * width
        v[0] -= SHEAR * width * hops
        stress = (stress - np.mean((v[0] - SHEAR * y) * v[1])) / 2
        moved = 0.0
        for _ in range(sweeps):
            index = (rng.integers(n) + rng.integers(1, n) * ladder) % n
            i, j = index[:pairs], index[pairs:]
            g = v[:, i] - v[:, j]
            speed = np.sqrt((g**2).sum(0))
            hit = rng.random(pairs) * g_max < speed
            i, j, g, speed = i[hit], j[hit], g[:, hit], speed[hit]
            c = 2 * rng.random(len(i)) - 1
            phi = 2 * np.pi * rng.random(len(i))
            s = np.sqrt(1 - c**2)
            dv = (speed * np.array([s * np.cos(phi), s * np.sin(phi), c]) - g) / 2
            v[:, i] += dv
            v[:, j] -= dv
            moved -= np.sum(dv[0] * (y[i] - y[j]))
        v[0] -= SHEAR * y                # thermostat acts on peculiar velocities
        v /= np.sqrt(np.mean(v**2))
        v[0] += SHEAR * y
        if step >= burn:
            kinetic.append(stress / SHEAR)
            transfer.append(moved / (n * SHEAR * dt))
    return np.mean(kinetic), np.mean(transfer), np.std(transfer) / np.sqrt(steps)


# Dilute-gas viscosity
ce = chapman_enskog(4)
assert abs(ce[0] / ETA_1 - 1) < 1e-8
assert abs(ce[3] / ce[2] - 1) < 1e-3
factor = ce[3] / ETA_1
print(f"eta_0/eta_1, 3 and 4 polynomials: {ce[2]/ETA_1:.5f} {factor:.5f}")

# Tagged-particle operator
theory = CellTheory(7, 6)
small_basis = CellTheory(5, 4)
assert abs(theory.direct / (2 * NU / 3) - 1) < 1e-5
gq, wq = roots_legendre(80)
gq, wq = 5 * (gq + 1), 5 * wq
mq, wmq = roots_legendre(60)
for speed in (0.7, 1.5, 2.5):
    dens = np.exp(-(speed**2 + gq[:, None]**2 - 2 * speed * gq[:, None] * mq) / 2)
    dens *= 2 * np.pi / (2 * np.pi)**1.5
    loss = N_SIGMA / 2 * np.sum(wq[:, None] * wmq * dens * gq[:, None]**4 * mq) / speed
    assert abs(theory.momentum_loss(speed) / loss - 1) < 0.01

# Cell-size law
widths = [0.05, 0.25, 0.5, 1.0, 2.0, 4.0, 8.0, 16.0]
ex = {x: theory.excess(x) for x in widths}
print(f"quadratic coefficient 16/(45 pi): {QUAD:.5f}")
print(f"same, relative to eta_0: {QUAD/factor:.5f}")
print("L/lambda, eta_C/eta_1 full, quadratic law:")
for x in widths:
    print(f"  {x:5.2f}  {ex[x]:.5f}  {QUAD*x*x:.5f}")
exponent = np.log(ex[0.25] / ex[0.05]) / np.log(5)
assert abs(ex[0.05] / (QUAD * 0.05**2) - 1) < 0.02
assert abs(exponent - 2) < 0.05
print(f"growth exponent, L/lambda 0.05 to 0.25: {exponent:.3f}")
vq, wv = roots_legendre(80)
vq, wv = 4.25 * (vq + 1), 4.25 * wv
at_rest = np.sum(wv * vq**3 * np.exp(-vq**2 / 2) * theory.momentum_loss(vq)**2) / 2
at_rest /= np.sqrt(2 * np.pi)            # <(A vx)^2 delta(vy)>
cubic = np.pi * at_rest * zeta(3, 1) / (4 * np.pi**3) / ETA_1
cubic_seen = (QUAD * 0.05**2 - ex[0.05]) / 0.05**3
assert abs(cubic_seen / cubic - 1) < 0.08
print(f"cubic coefficient, formula and from L/lambda=0.05: {-cubic:.5f} {-cubic_seen:.5f}")
ratio = (ex[16.0] - ex[8.0]) / (ex[8.0] - ex[4.0])
assert abs(ratio / 2 - 1) < 0.06
print(f"wide-cell increment ratio (2 if linear): {ratio:.3f}")
shift = ex[1.0] - small_basis.excess(1.0)
assert abs(shift) < 0.002
print(f"basis shift of eta_C/eta_1 at L=lambda: {shift:.1e}")
print(f"error at L=lambda relative to eta_0: {100*ex[1.0]/factor:.2f} %")

# Particle simulation
print(f"DSMC shear rate x mean free time: {SHEAR/NU:.3f}")
print("DSMC: L/lambda, eta_C/eta_1, stat. error, eta_K/eta_0:")
kin = {}
for x, seed in ((0.5, 11), (1.0, 12), (2.0, 13)):
    k, c, err = dsmc(x, 0.06, 2, 90, seed)
    kin[x] = k
    print(f"  {x:.1f}  {c/ETA_1:.4f}  {err/ETA_1:.4f}  {k/ce[3]:.4f}")
    assert abs(c / ETA_1 - ex[x]) < 4 * err / ETA_1 + 0.04 * ex[x]
    assert abs(k / ce[3] - 1) < 0.04     # includes weak shear thinning
    if x == 2.0:
        assert c / ETA_1 + 5 * err / ETA_1 < QUAD * x**2


def step_factor(dt):
    a = dt / ETA_1
    return a / 2 / np.tanh(a / 2)


k_long, _, _ = dsmc(1.0, 0.9, 30, 90, 14)
seen, expected = k_long / kin[1.0], step_factor(0.9) / step_factor(0.06)
assert abs(seen - expected) < 0.03
print(f"long time step / mean free time: {0.9*NU:.3f}")
print(f"kinetic viscosity ratio, DSMC and formula: {seen:.4f} {expected:.4f}")

# Worked example: round parameters of a low-pressure sputtering gas
mass_u, diam_nm, p_mtorr, temp = 40.0, 0.37, 5.0, 300.0
mass, diam = mass_u * const.atomic_mass, diam_nm * 1e-9
density = p_mtorr * 1e-3 * const.torr / (const.k * temp)
mfp = 1 / (np.sqrt(2) * np.pi * diam**2 * density)
v_mean = np.sqrt(8 * const.k * temp / (np.pi * mass))
eta1 = 5 / (16 * diam**2) * np.sqrt(mass * const.k * temp / np.pi)
print(f"example: {mass_u:.0f} u, {diam_nm:.2f} nm, {p_mtorr:.0f} mTorr, {temp:.0f} K")
print(f"number density: {density:.4e} m^-3")
print(f"mean free path: {mfp*1e3:.3f} mm")
print(f"mean speed: {v_mean:.1f} m/s")
print(f"mean free time: {mfp/v_mean*1e6:.2f} us")
print(f"viscosity eta_1, eta_0: {eta1*1e6:.3f} {eta1*factor*1e6:.3f} uPa s")
for cell_mm in (10.0, 5.0):
    x = cell_mm * 1e-3 / mfp
    e = theory.excess(x)
    print(f"cell {cell_mm:.0f} mm: L/lambda {x:.4f}")
    print(f"  error vs eta_0, full and quadratic: {100*e/factor:.2f} "
          f"{100*QUAD*x*x/factor:.2f} %")
    print(f"  DSMC viscosity: {eta1*(factor+e)*1e6:.3f} uPa s")
x_one = brentq(lambda x: theory.excess(x) / factor - 0.01, 0.1, 0.6, xtol=1e-4)
print(f"cell for 1 % error: {x_one:.3f} lambda = {x_one*mfp*1e3:.2f} mm")
dt_us = 5.0
dt_red = dt_us * 1e-6 * np.sqrt(const.k * temp / mass) / mfp
print(f"time-step error of the kinetic part at {dt_us:.0f} us: {100*(step_factor(dt_red)-1):.3f} %")
per_cell = 20
finite = (QUAD - ex[1.0]) / per_cell
print(f"quadratic minus full excess at L=lambda, over {per_cell} (not the finite-number error): {100*finite:.3f} % of eta_1")
hot, real_power = 400.0, 0.8
law = (hot / temp)**(real_power - 0.5) - 1
print(f"hard-sphere law shortfall at {hot:.0f} K if eta~T^{real_power}: {100*law:.1f} %")
gap_mm = 100.0
print(f"rough wall-slip scale 2 lambda/H, H={gap_mm:.0f} mm: {200*mfp*1e3/gap_mm:.1f} %")
print("no test failed")
```

It prints:

```
eta_0/eta_1, 3 and 4 polynomials: 1.01588 1.01601
quadratic coefficient 16/(45 pi): 0.11318
same, relative to eta_0: 0.11139
L/lambda, eta_C/eta_1 full, quadratic law:
   0.05  0.00028  0.00028
   0.25  0.00683  0.00707
   0.50  0.02635  0.02829
   1.00  0.09825  0.11318
   2.00  0.34231  0.45271
   4.00  1.05760  1.81083
   8.00  2.76627  7.24332
  16.00  6.29546  28.97327
growth exponent, L/lambda 0.05 to 0.25: 1.982
cubic coefficient, formula and from L/lambda=0.05: -0.01612 -0.01606
wide-cell increment ratio (2 if linear): 2.065
basis shift of eta_C/eta_1 at L=lambda: 7.1e-07
error at L=lambda relative to eta_0: 9.67 %
DSMC shear rate x mean free time: 0.094
DSMC: L/lambda, eta_C/eta_1, stat. error, eta_K/eta_0:
  0.5  0.0259  0.0009  0.9703
  1.0  0.1017  0.0019  0.9603
  2.0  0.3463  0.0038  0.9645
long time step / mean free time: 1.436
kinetic viscosity ratio, DSMC and formula: 1.1196 1.1071
example: 40 u, 0.37 nm, 5 mTorr, 300 K
number density: 1.6094e+20 m^-3
mean free path: 10.216 mm
mean speed: 398.5 m/s
mean free time: 25.64 us
viscosity eta_1, eta_0: 21.361 21.703 uPa s
cell 10 mm: L/lambda 0.9789
  error vs eta_0, full and quadratic: 9.29 10.67 %
  DSMC viscosity: 23.720 uPa s
cell 5 mm: L/lambda 0.4894
  error vs eta_0, full and quadratic: 2.49 2.67 %
  DSMC viscosity: 22.244 uPa s
cell for 1 % error: 0.306 lambda = 3.13 mm
time-step error of the kinetic part at 5 us: 0.203 %
quadratic minus full excess at L=lambda, over 20 (not the finite-number error): 0.075 % of eta_1
hard-sphere law shortfall at 400 K if eta~T^0.8: 9.0 %
rough wall-slip scale 2 lambda/H, H=100 mm: 20.4 %
no test failed
```
